# Apparent activation energy when a life test ignores channel self-heating

## Question

I am stuck on an exercise about accelerated life tests of GaN transistors. The life is assumed to follow an Arrhenius law. The analyst plots the logarithm of the life against the reciprocal baseplate temperature, but the channel is 50 K hotter than the baseplate throughout the test. I am asked to show that at a baseplate temperature of 450 K the local apparent activation energy is 0.81 of the true one.

I have two arguments, and they disagree with the exercise and with each other. First, a constant offset has zero derivative, so it should not affect a slope at all. Second, if I equate the exponents, $E_a/(kT_b)=E/(kT_c)$, I get $E_a/E=450/500=0.90$. Where does 0.81 come from? And if the apparent energy is too low, is the extrapolated life at least on the safe side?

## Answer

Both arguments fail because an Arrhenius plot has *reciprocal* temperature on its axis, and the activation energy is read from its slope.

**The slope**

Let $T_b$ be the baseplate temperature, $T_c$ the channel temperature and $D$ the rise between them, all in kelvin. Assume one failure mechanism, governed by the channel temperature, with constant $E$ and $t_0$:

$$
\ln\frac{t}{t_0}=\frac{E}{kT_c},\qquad T_c=T_b+D .
$$

Assume also that $D$ stays the same when the baseplate temperature is changed. The analyst's horizontal variable is $x=1/T_b$, so

$$
T_c=\frac1x+D=\frac{1+Dx}{x},\qquad
\ln\frac{t}{t_0}=\frac{E}{k}\,\frac{x}{1+Dx}.
$$

The local apparent energy $E_a$ is $k$ times the slope of this curve. The quotient rule gives

$$
E_a=k\frac{d\ln (t/t_0)}{dx}
=E\,\frac{(1+Dx)-Dx}{(1+Dx)^2}
=\frac{E}{(1+Dx)^2}.
$$

Since $1+Dx=(T_b+D)/T_b=T_c/T_b$,

$$
\boxed{\frac{E_a}{E}=\left(\frac{T_b}{T_b+D}\right)^2}
=\left(\frac{450}{500}\right)^2=0.81 .
$$

The ratio depends on neither $E$ nor $t_0$. For $E=1.8$ eV the analyst reads $0.81\times1.8=1.458$ eV, and dividing by 0.81 recovers the true value.

**What went wrong in the two arguments**

The offset does drop out of the temperature *differences*: $dT_c=dT_b$. It does not drop out of the differences in reciprocal temperature, which are

$$
d\!\left(\frac1{T_c}\right)=-\frac{dT_c}{T_c^2},\qquad
d\!\left(\frac1{T_b}\right)=-\frac{dT_b}{T_b^2}.
$$

Their ratio is $T_b^2/T_c^2$. The same change of life is spread over a longer interval on the baseplate axis, so the slope is smaller.

Your second argument matches the value of the exponent at one point and keeps the true prefactor $t_0$. A line fitted to the plot has a free intercept. At $T_b=450$ K the exponent is $0.90\,E/(kT_b)$. The tangent assigns $0.81\,E/(kT_b)$ of it to its slope and the remaining $0.09\,E/(kT_b)$ to a changed intercept. The apparent prefactor is therefore wrong as well.

Two limits help to check the formula. For $D\to0$ the ratio tends to 1. For $D\ll T_b$ it is approximately $1-2D/T_b$, so the relative error in the energy is about twice the relative error in the temperature.

**From a tangent to a real test**

A test uses separated baseplate temperatures. For two of them, $T_{b1}$ and $T_{b2}$, the slope between the points gives

$$
\frac{E_a}{E}
=\frac{1/T_{c1}-1/T_{c2}}{1/T_{b1}-1/T_{b2}}
=\frac{(T_{c2}-T_{c1})/(T_{c1}T_{c2})}{(T_{b2}-T_{b1})/(T_{b1}T_{b2})}
=\frac{T_{b1}T_{b2}}{T_{c1}T_{c2}},
$$

because the constant rise makes the two temperature differences equal. For baseplates at 430 and 470 K this is

$$
\frac{430\times470}{480\times520}=0.8097 .
$$

An unweighted straight-line fit to noise-free lives at 430, 450 and 470 K gives 0.8096. The local ratio changes only from 0.8025 to 0.8169 across that range, so the plot is nearly straight. A straight plot is therefore no evidence that self-heating was negligible.

**Is the extrapolation safe?**

That depends on which temperature is used with the apparent energy, and on how the rise changes between test and use. Assume first that the rise is constant. Take a use baseplate of 350 K with the same 50 K rise, so that the channel is at 400 K, and start each prediction from the same life at the 450 K test baseplate. The true gain in life follows from the channel temperatures:

$$
\ln\frac{t_{\rm use}}{t_{\rm test}}
=\frac{1.8}{8.617\times10^{-5}}
\left(\frac1{400}-\frac1{500}\right)=10.44,
$$

a factor of $3.4\times10^4$.

If the analyst continues the tangent on the baseplate plot, the result is

$$
0.81\times\frac{1.8}{8.617\times10^{-5}}
\left(\frac1{350}-\frac1{450}\right)=10.74,
$$

a factor of $4.6\times10^4$. This is *too long*, by a factor of 1.35, although the apparent energy is too low. The smaller slope is multiplied by a larger interval of reciprocal temperature.

The sign holds for any positive constant rise, but it can change when the rise varies with the baseplate temperature, as a case below shows. With $x_0$ the test point, the true change in $x/(1+Dx)$ is

$$
\frac{x}{1+Dx}-\frac{x_0}{1+Dx_0}
=\frac{x-x_0}{(1+Dx)(1+Dx_0)},
$$

since the terms $Dxx_0$ cancel in the numerator. The tangent gives $(x-x_0)/(1+Dx_0)^2$ instead. Subtracting the true change from the tangent and multiplying by $E/k$ gives the error in the logarithm of the life:

$$
\frac Ek\,\frac{x-x_0}{1+Dx_0}
\left[\frac1{1+Dx_0}-\frac1{1+Dx}\right]
=\frac Ek\,\frac{D(x-x_0)^2}{(1+Dx_0)^2(1+Dx)} .
$$

This is positive on either side of the test point: the true curve bends downward and lies below its tangent.

The outcome reverses if someone takes the apparent 1.458 eV and combines it with the correct channel temperatures. The logarithmic gain is then $0.81\times10.44=8.46$, a factor of $4.7\times10^3$. The predicted life is too short by a factor of 7.3. For the single mechanism assumed here, the consistent procedure is to plot the lives against $1/T_c$ and extrapolate in $T_c$ as well.

**When the rise is not constant**

Constant power does not by itself guarantee a constant rise. For a general relation $T_c(T_b)$, the chain rule with $dT_b/dx=-T_b^2$ gives

$$
\frac{E_a}{E}
=k\,\frac1E\left(-\frac{E}{kT_c^2}\right)\frac{dT_c}{dT_b}\left(-T_b^2\right)
=\left(\frac{T_b}{T_c}\right)^2\frac{dT_c}{dT_b}.
$$

The value 0.81 requires $dT_c/dT_b=1$. Two effects change this derivative in opposite directions.

*The thermal conductivity falls with temperature.* Let $\kappa\propto T^{-n}$, and let heat flow outward through a half-cylinder below the gate. The power per gate width is $P=-\pi r\kappa\,dT/dr$. Separating variables and integrating from the inner radius $r_i$, at $T_c$, to the outer radius $r_o$, at $T_b$, gives

$$
\int_{T_b}^{T_c}\kappa(T)\,dT=\frac P\pi\ln\frac{r_o}{r_i}.
$$

At fixed power the right side is constant. Differentiating gives $\kappa(T_c)\,dT_c=\kappa(T_b)\,dT_b$, and hence

$$
\frac{dT_c}{dT_b}=\left(\frac{T_c}{T_b}\right)^n,\qquad
\frac{E_a}{E}=\left(\frac{T_b}{T_c}\right)^{2-n}.
$$

With $n=1.3$ the ratio is $0.9^{0.7}=0.93$. The rise is then 47 K at a 430 K baseplate and 53 K at 470 K. On cooling from 470 to 430 K, $T_b/T_c$ therefore increases slightly, from 0.899 to 0.901, and the local slope increases with it. The plot now bends upward, so the tangent predicts a life at the 350 K baseplate that is too short by about 3.5% instead of too long. This reversal needs fixed power and a rise that falls almost entirely in the material with $n=1.3$. If one fifth of the 50 K falls across a package of constant thermal resistance, the ratio is 0.90 and the tangent is again too long, by about 5%. In the special case $n=2$, the integral fixes $1/T_b-1/T_c$. Self-heating then shifts the Arrhenius plot sideways without changing its slope, so your first argument holds for a constant offset in reciprocal temperature. The rise in kelvin is not constant in this case.

*The power falls as the channel heats.* At fixed bias, suppose that the power varies as $T_c^{-m}$ and the thermal resistance is constant. Then $dD/dT_c=-mD/T_c$. Differentiating $T_c=T_b+D$ gives $dT_c=dT_b-(mD/T_c)\,dT_c$, so

$$
\frac{dT_c}{dT_b}=\frac1{1+mD/T_c}.
$$

For $m=1$ the ratio becomes $0.81/(1+50/500)=0.74$. With both effects present, a numerical solution of the heat flow gives 0.84. They partly cancel for these parameters. The tangent extrapolation to 350 K stays on the unsafe side in both of these cases: it is too long by a factor of 2.0 with falling power alone and by 1.18 with both effects.

**How this compares with a real device**

The numbers are meant for a GaN transistor on silicon carbide. The 1.8 eV is a rough value, and real values depend on the failure mechanism. I took a rough substrate conductivity of 400 W/(m K) at 300 K, with $n=1.3$, and radii of 0.5 and 100 µm. A 50 K rise then needs 6.5 W per millimetre of gate width. The GaN layer, its interface with the substrate and the package add thermal resistance in series, which lowers the power needed for 50 K. In a transistor with several gate fingers, heating by the neighbouring fingers lowers it further. Heat spreading along a gate of finite width, also left out here, raises it. Taken one at a time, the two departures from a constant rise move the ratio from 0.81 to 0.93 and to 0.74. Together they give 0.84, a shift about as large as that from a 10 K error in the rise. These are sample cases, not bounds.

Two other corrections are worth comparing. If the rise is really 40 or 60 K, the ratio is 0.84 or 0.78, so a correction based on 50 K misses the true energy by about 4%. If the life prefactor varies as $1/T_c$, the logarithm of the life gains a term $-\ln T_c$, whose derivative with respect to $1/T_c$ is $+T_c$. This multiplies the ratio by $1+kT_c/E=1+0.0431/1.8$ and gives 0.83. If a second failure mechanism with another activation energy also follows the channel temperature, the factor 0.81 still relates the local slopes on the two temperature axes. The slope against $1/T_c$ is then no longer a constant $E$, however, so a straight-line extrapolation can fail even with correct channel temperatures.

The numerical output below lists most of the calculated values, many of them with more digits than are quoted here.

## Computed results

```
Boltzmann constant: 8.617333e-05 eV/K
true activation energy (input): 1.80 eV
baseplate temperature (input): 450 K
channel rise (input): 50 K
channel temperature: 500 K
temperature ratio Tb/Tc: 0.9000
local Ea/E by finite difference: 0.810000
apparent activation energy: 1.458 eV
energy recovered as Ea/(Tb/Tc)^2: 1.800 eV
test baseplates (input): 430 450 470 K
local Ea/E at lowest test baseplate: 0.8025
local Ea/E at highest test baseplate: 0.8169
two-point Ea/E, lowest and highest: 0.8097
three-point fitted Ea/E: 0.8096
use baseplate (input): 350 K
use channel temperature: 400 K
ln(life use/life test), true: 10.444
ln(life use/life test), baseplate tangent: 10.742
ln(life use/life test), Ea with channel T: 8.460
life ratio use/test, true: 3.434e+04
life ratio use/test, baseplate tangent: 4.628e+04
life ratio use/test, Ea with channel T: 4.721e+03
tangent life / true life: 1.348
true life / life from Ea with channel T: 7.27
conductivity at 300 K (input): 400 W/(m K)
conductivity exponent n (input): 1.3
half-cylinder radii (input): 0.5, 100 um
power per gate width for the rise: 6.53 W/mm
constant-power rise at 430 K: 47.09 K
constant-power rise at 470 K: 52.96 K
Ea/E, constant power and kappa ~ T^-n: 0.9289
power exponent m at fixed bias (input): 1.0
Ea/E, power ~ Tc^-m, constant resistance: 0.7364
Ea/E, both departures together: 0.8391
thermal energy k*Tc: 0.0431 eV
Ea/E, life prefactor ~ 1/T: 0.8294
Ea/E if the rise is 40 K: 0.8434
Ea/E if the rise is 60 K: 0.7785
```
